# Correlated Number and Mobility Fluctuations in Transistor Drain-Current Noise, part 2

Oxide traps capture and release electrons from a silicon transistor channel of area $A$, electron density $N$ and mobility $\mu$, carrying current $I$ at small drain voltage. We seek the current noise when each capture changes both carrier number and scattering. Hartree atomic units are used (length $a_0$), with frequency $f$ in hertz and trap times in seconds.

The electrons form a zero-thickness sheet (one subband, mass $m$, degeneracy $g$, chemical potential $\zeta$, Fermi function $f_F$) between oxide ($t$, $\kappa_{ox}$) and depleted silicon ($w$, $\kappa_s$), given as thickness and permittivity. A unit charge at oxide depth $z$ produces the sheet potential, at in-plane wave number $q$,
$$W(q,z)=\frac{F(q,z)}{D(q)+\Pi(q)},\qquad F(q,z)=\frac{\sinh q(t-z)}{\sinh qt},$$
$$\Pi(q)=\nu\int_0^1dy\,f_F\!\left[\frac{q^2}{8m}(1-y^2)\right],\qquad \nu=\frac{gm}{2\pi}.$$
$D$ does not depend on the electrons. With $\Pi_0=\Pi(0)$,
$$R=\frac{\Pi_0}{\Pi_0+C_{ox}+C_d},\quad C_{ox}=\frac{\kappa_{ox}}{4\pi t},\quad C_d=\frac{\kappa_s}{4\pi w},\quad \ell=1-\frac zt.$$

The relaxation time $\tau(E)$ combines a constant background with $N_c$ fixed unit charges per area at $z=0$. Part (d) gave $\mu=\langle\tau\rangle/m$ and
$$\alpha(z)=m\frac{\langle\tau^2\gamma(E,z)\rangle}{\langle\tau\rangle^2},\qquad \langle X\rangle=\frac{\int_0^\infty EX(-f_F')dE}{\int_0^\infty E(-f_F')dE},$$
$$\gamma(E,z)=\frac m\pi\int_0^\pi d\theta\,W^2(q,z)(1-\cos\theta),\qquad q=2k\sin(\theta/2).$$

Part (e) found, for sheet conductivity $\sigma$,
$$\frac{\delta I}{I}=\frac1A\int\frac{\delta\sigma}{\sigma}\,d^2r.$$
Averaged over the other charges' positions, one capture gives $\delta I/I=-G_s(z)/A$, where $G_s=n(z)+s\,h(z)$ and
$$n(z)=R\ell\left(\frac1N+\frac{\partial\ln\mu}{\partial N}\right)=\frac{g_m}{I}\frac{\ell}{C_{ox}},\qquad h(z)=\mu\alpha(z).$$
Here $g_m=dI/dV_G$, with gate voltage $V_G$. Acceptors (neutral empty) have $s=+1$, donors (neutral filled) $s=-1$; their amplitudes are $G_+$ and $G_-$, their fractions $a_+$ and $a_-$.

Traps have density $N_T$ per volume and energy, filling probability $p=f_F$, occupation variance $p(1-p)$ and switching time $\tau_t=\tau_0e^{z/\lambda}$. With $\omega=2\pi f$ and $Y=\omega\tau_t$, independent traps give the one-sided current spectrum $S_I$:
$$\frac{S_I}{I^2}=\frac{N_T}{A}\sum_sa_s\int_0^tdz\int dE_t\,\frac{4p(1-p)\tau_t}{1+\omega^2\tau_t^2}\,G_s^2(z),$$
where $E_t$ is trap energy and the energy integral of $p(1-p)$ is $kT$. If $G_s$ varies little over $\lambda$,
$$\frac{S_I}{I^2}\simeq\frac{kT\,N_T\lambda}{Af}\sum_sa_sG_s^2(z_f),\qquad z_f=\lambda\ln\frac1{2\pi f\tau_0}.$$
Dividing by $(g_m/I)^2$ refers the noise to the gate.

### (h) The depth correction and the frequency slope

**Question.** Find the first correction from the spread of depths, and the logarithmic slope of the spectrum.

**Solution.** Put $u=\ln Y$, so that $z=z_f+\lambda u$. The normalized weight in $Y$ is $2/[\pi(1+Y^2)]$. Since $dY=Y\,du$, the weight in $u$ is $2Y/[\pi(1+Y^2)]=1/(\pi\cosh u)$. This is even in $u$, so the mean of $u$ vanishes. For the mean square, use this symmetry and expand in powers of $e^{-2u}$:
$$\langle u^2\rangle=\frac4\pi\int_0^\infty\frac{u^2e^{-u}}{1+e^{-2u}}du=\frac8\pi\sum_{j=0}^\infty\frac{(-1)^j}{(2j+1)^3}.$$
The Fourier series $v(\pi-v)=(8/\pi)\sum_j\sin[(2j+1)v]/(2j+1)^3$ at $v=\pi/2$ shows that the last sum is $\pi^3/32$. Hence $\langle u^2\rangle=\pi^2/4$. A Taylor expansion of $G_s^2$ about $z_f$ then replaces
$$G_s^2(z_f)\quad\text{by}\quad G_s^2(z_f)+\frac{\pi^2\lambda^2}{8}\frac{d^2G_s^2}{dz^2}\bigg|_{z_f}.$$
If a donor amplitude crosses zero at $z_f$, the leading term vanishes but the second derivative is $2(dG_-/dz)^2$. The spread of depths therefore leaves residual noise at such a crossing.

Since $dz_f/d\ln f=-\lambda$, the leading spectrum of one trap type has the slope
$$\frac{d\ln S_I}{d\ln f}\simeq-1-\lambda\frac{d\ln G_s^2}{dz}\bigg|_{z_f}.$$

The two parts of $G_s$ decay differently with depth. The number part is proportional to $t-z$, so $-d\ln n/dz=1/(t-z)$. The mobility part is a sum of $F^2(q,z)$ with positive weights. For each $q$,
$$-\frac{\partial F^2}{\partial z}=2q\coth[q(t-z)]\,F^2\ge\frac{2F^2}{t-z},$$
because $\tanh v\le v$ for $v\ge0$. Hence $h$ decays at least twice as fast, in relative terms, as $n$.

For acceptors with $n>0$, both parts decrease with depth. Higher frequencies probe shallower, more strongly coupled traps, and the spectrum falls more slowly than $1/f$. For donors the part that is subtracted decreases faster, so $G_-$ can grow with depth. If $G_->0$, its spectrum then falls faster than $1/f$.

### (i) Correlation between the two channels

**Question.** Traps at one depth have equal mean occupation $p$. Find the correlation coefficient of the current changes due to number and mobility, and its effect on the noise.

**Solution.** Let $\delta\eta_i$ be the occupation fluctuation of trap $i$. With position-averaged amplitudes, the two relative current changes are
$$X=-\frac nA\sum_i\delta\eta_i,\qquad Z=-\frac hA\sum_is_i\delta\eta_i.$$
Independence leaves only equal indices in the averages. For $M$ traps, and since $s_i^2=1$,
$$\overline{XZ}=\frac{nh}{A^2}p(1-p)\sum_is_i,$$
$$\overline{X^2}=\frac{n^2}{A^2}p(1-p)M,\qquad \overline{Z^2}=\frac{h^2}{A^2}p(1-p)M.$$
For positive $n$ and $h$ the coefficient is
$$\frac{\overline{XZ}}{\sqrt{\overline{X^2}\,\overline{Z^2}}}=\frac1M\sum_is_i=a_+-a_-.$$
It is $+1$ for acceptors alone, $-1$ for donors alone and zero for equal fractions.

With these averaged amplitudes, the mean square over trap types in the spectrum is
$$\sum_sa_sG_s^2=n^2+h^2+2(a_+-a_-)nh.$$
Squaring the mean amplitude would give $[n+(a_+-a_-)h]^2$, which is too small by $h^2[1-(a_+-a_-)^2]$. In an equal mixture the mobility fluctuations still add $h^2$, although their mean amplitude is zero.

A small set of six acceptors and four donors tests this with the same position-averaged scattering rates, but without linearizing the current. Each trap is filled with probability 0.3, and the area is $10^7\,a_0^2$. Enumeration of all occupation counts gives a variance of $\ln I$ of $2.783\times10^{-7}$, against $2.775\times10^{-7}$ from the formula. The correlation coefficient is 0.200, as expected from $(6-4)/10$.

### (j) A worked example

**Question.** Evaluate the noise at 300 K and 100 Hz for these model parameters: $m=0.19$, $g=4$, $\kappa_s=11.7$, $\kappa_{ox}=3.9$, $t=100\,a_0$, $w=500\,a_0$, $N=2\times10^{-4}\,a_0^{-2}$, $N_c=5\times10^{-6}\,a_0^{-2}$ and a background mobility of 8000 atomic units. The area is $10^{10}\,a_0^2$. The traps have $N_T=4\times10^{-7}\,a_0^{-3}$ per hartree, $\lambda=2\,a_0$ and $\tau_0=10^{-10}$ s.

**Solution.** The mass and degeneracy represent the two silicon valleys with the light mass in the plane. The selected depth is
$$z_f=2\ln\frac1{2\pi(100)(10^{-10})}=33.2\,a_0,\qquad \ell=0.668.$$
With $\Pi_0=0.0997$, $C_{ox}=0.00310$ and $C_d=0.00186$,
$$R=\frac{0.0997}{0.0997+0.00310+0.00186}=0.953.$$
The density derivative of $\ln\mu$ is $300\,a_0^2$, compared with $1/N=5000\,a_0^2$. The number part is
$$n=0.953\times0.668\times5300\simeq3370\,a_0^2.$$
The calculated mobility is 7380 atomic units, or about $314\ \mathrm{cm^2/(V\,s)}$. The scattering coefficient is $\alpha=0.113$ atomic units, or about $7.5\times10^{-17}$ V s. Thus
$$h=7380\times0.1133\simeq836\,a_0^2,$$
$$G_+\simeq4210\,a_0^2,\qquad G_-\simeq2540\,a_0^2.$$
On average, one acceptor capture lowers the current by the fraction $4210/10^{10}=4.2\times10^{-7}$.

The common factor of the spectrum, with $kT=9.50\times10^{-4}$ hartree, is
$$\frac{kT\,N_T\lambda}{Af}=\frac{9.50\times10^{-4}\times4\times10^{-7}\times2}{10^{10}\times100}=7.60\times10^{-22},$$
in units of $a_0^{-4}\,\mathrm{Hz^{-1}}$. Multiplication by $G_+^2$ gives $1.35\times10^{-14}\ \mathrm{Hz^{-1}}$ for acceptors. The full depth integral gives $1.37\times10^{-14}\ \mathrm{Hz^{-1}}$, which is 2% above the local value. For donors the full result is $4.80\times10^{-15}\ \mathrm{Hz^{-1}}$, 2% below its local value.

Number fluctuations alone would give $8.67\times10^{-15}\ \mathrm{Hz^{-1}}$. Relative to this, the acceptor noise is larger by 58% and the donor noise smaller by 45%. An equal mixture gives $9.27\times10^{-15}\ \mathrm{Hz^{-1}}$, an increase of 7%. All these values use position-averaged amplitudes; part (k) estimates what interference adds. With $g_m/I=0.576\ \mathrm{V^{-1}}$, the acceptor noise referred to the gate is $4.1\times10^{-14}\ \mathrm{V^2/Hz}$.

The slopes are $-0.940$ for number fluctuations alone, $-0.893$ for acceptors and $-1.019$ for donors. The first agrees with $-1+2\lambda/(t-z_f)=-1+4/66.8$.

The donor slope follows from the other two. The acceptor slope implies $dG_+/dz\simeq-0.1075\times4210/4\simeq-113.1\,a_0$, while $dn/dz=-3370/66.8\simeq-50.4\,a_0$. The difference is $dh/dz\simeq-62.7\,a_0$. Then $dG_-/dz\simeq+12\,a_0$, and the predicted donor slope is $-1-4\times12/2540\simeq-1.02$.

### (k) Dependence on density and limits of the result

**Question.** Can the mobility coefficient be treated as constant when the gate voltage changes? When does the noise formula fail?

**Solution.** At the same frequency, the calculation gives the following amplitudes in $a_0^2$:

| $N$ ($a_0^{-2}$) | $n$ | $h$ | $h/n$ |
|---|---:|---:|---:|
| $5\times10^{-5}$ | 13570 | 3865 | 0.28 |
| $1\times10^{-4}$ | 6860 | 1975 | 0.29 |
| $2\times10^{-4}$ | 3370 | 836 | 0.25 |
| $4\times10^{-4}$ | 1660 | 300 | 0.18 |

If $\alpha$ were constant, $h=\mu\alpha$ would rise with $N$ here, since $\mu$ rises from 6440 to 7610 atomic units. Instead $h$ falls by a factor of 13. Dividing $h$ by $\mu$ shows that $\alpha$ falls from about 0.60 to 0.039 atomic units. A higher $\zeta$ raises $f_F$ at every energy, hence raises $\Pi(q)$ and lowers $W(q,z)$ at every $q$. The occupied energies also shift upward and change the wave numbers that scatter. The calculation does not separate these two contributions. At this depth the donor amplitude does not cancel at any of these four densities. In the same model it does cross zero for shallower traps, at depths of about 9 to $13\,a_0$, which are active at frequencies of about 3 to 14 MHz.

The Born approximation limits the numerical value of $\alpha$. Partial waves in the same linearly screened potential give the following rates relative to the Born rate at full charge, for $N=2\times10^{-4}\,a_0^{-2}$ and depth $z_f$. For the repulsive acceptor they are 0.90 at energy $kT$ and 1.06 at $3kT$. For the attractive donor they are 0.96 and 0.90. Averaged with the thermal weight of part (d), the rates lie about 3% (acceptor) and 5% (donor) below the Born values. This lowers $G_+$ by about 0.7% and raises $G_-$ by about 1.7%. The noise changes by twice these percentages. At the lowest density in the table screening is weaker, and the thermally averaged rates lie about 20% below the Born values. For fixed charges at the interface itself and $N=2\times10^{-4}\,a_0^{-2}$, the Born rate is too large by a factor of about 3 if they repel electrons, and too small by a factor of about 1.6 if they attract them. These charges supply only about 8% of the total rate in the worked example, so $\mu$ shifts by only about 5%. At the lowest density they lower $\mu$ by about 20% in the Born approximation, and the Born rate is too large for both signs, by factors of about 4.5 for repulsion and 1.6 for attraction. The figures do not include errors of the linear screening, the zero-thickness sheet or the single subband. The sheet is the larger concern. A real inversion layer at these fields has a mean depth of about 20 to $25\,a_0$, comparable to $z_f$, and a rough estimate with a variational subband wave function lowers $h$ by about 40%. The values of $\alpha$ and $h$ given here are therefore too high for a real silicon channel. Linear screening is itself only approximate here, because the peak potential of one trap charge in the sheet is about $1.1\,kT$ in the worked example and about $1.8\,kT$ at the lowest density in the table.

The smooth spectrum also requires many active traps. Here $kT\,N_T\lambda A\simeq7.6$ traps are expected in an energy range $kT$ for each factor $e$ in switching time. For equal amplitudes, the noise of a particular device at one frequency then scatters about the ensemble mean by about 7%. In a much smaller device the Lorentzian spectra of single traps stand out.

Interference adds noise that the formula omits. Capture of an electron near a fixed charge $Q_j$ at lateral distance $\mathbf R_j$ also changes the squared matrix element by $-2Q_jW(q,z)W(q,0)\cos(\mathbf q\cdot\mathbf R_j)$. This term averages to zero over random positions, but its square does not. In the Born approximation, the fixed charges of the worked example give the mobility amplitude a variance of about $1.1h^2$. This would raise the acceptor noise by about 4% and the donor noise by about 12%, and would roughly double the 7% increase found for the equal mixture. It also reduces the magnitude of the number-mobility correlation below 1 for a single trap type. Because the Born approximation is poor for charges at the interface, these figures are rough.

The transport model and the oxide set limits too. In the worked example the level broadening $\hbar/\tau=1/(m\mu)$ is about $0.75\,kT$, so the golden rule and the Boltzmann equation are only marginally justified. At the highest density in the table the channel charge alone produces an oxide field of about 6.6 MV/cm, and the depletion charge adds to it. That row is therefore close to the breakdown field of silicon dioxide, about 10 MV/cm.

Three further conditions matter. A large drain voltage makes $N$ and the field nonuniform, so the area average of part (e) no longer has equal weights. Interactions between traps correlate their occupations, so their spectra no longer simply add, and correlated positions change the averaged scattering rate. A trap density that varies strongly with energy or depth changes both the magnitude and the slope of the spectrum. Gate leakage and contact noise are separate sources and are not included. Electron exchange between traps and the gate is also left out. If traps near the gate switched with the same $\tau_0$ and $\lambda$, measured from the gate, those at depth $t-z_f$ would be active at the same frequency. They would raise the number noise by the fraction $[z_f/(t-z_f)]^2\simeq0.25$ in the worked example, so in a thin oxide this source need not be small. The numerical output gives the remaining values.

## Calculated quantities

```
temperature = 300 K; kT = 9.500435e-04 Ha
mass = 0.19 m_e; spin-valley degeneracy = 4
permittivity Si, SiO2 = 11.7, 3.9 (relative)
oxide thickness, depletion width = 100, 500 a0
carrier density N = 2.000e-04 a0^-2
N converted = 7.142e+12 cm^-2
fixed interface charge density = 5.000e-06 a0^-2
background mobility = 8000.0 a.u.
channel area = 1.000e+10 a0^2
trap density N_T = 4.000e-07 a0^-3 Ha^-1
tunnelling length = 2.00 a0; tau0 = 1.0e-10 s
frequency = 100.0 Hz; selected depth = 33.166 a0
C_ox, C_d = 3.10352e-03, 1.86211e-03 a.u.
Pi(0) = 0.09974 a.u.; R = 0.95257
lever factor 1-z/t = 0.66834
total mobility = 7378.61 a.u. = 313.91 cm^2/(V s)
dln(mu)/dN = 300.19 a0^2; 1/N = 5000.00 a0^2
alpha = 0.11330 a.u. = 7.4573e-17 V s
gm/I = 15.6691 a.u. = 0.5758 V^-1
number amplitude = 3374.35 a0^2
mobility amplitude = 835.97 a0^2
G acceptor, donor = 4210.32, 2538.37 a0^2
acceptor single-capture |dI/I| = 4.2103e-07
number only: full, local S_I/I^2 = 8.6730e-15, 8.6539e-15 Hz^-1; log slope = -0.9403
acceptor: full, local S_I/I^2 = 1.3736e-14, 1.3473e-14 Hz^-1; log slope = -0.8925
donor: full, local S_I/I^2 = 4.8043e-15, 4.8972e-15 Hz^-1; log slope = -1.0187
equal mixture: full S_I/I^2 = 9.2703e-15 Hz^-1
acceptor input gate noise = 4.1427e-14 V^2/Hz
E/kT=1: partial-wave/Born rate, acceptor=0.8963, donor=0.9585
E/kT=3: partial-wave/Born rate, acceptor=1.0619, donor=0.8978
small set: area=1.0e+07 a0^2, acceptors=6, donors=4, filling=0.3
small-set var(ln I): enumerated=2.78277e-07, formula=2.77482e-07
small-set number-mobility correlation = 0.19996
density scan at the same frequency: N in a0^-2; mu in a.u.;
number and mobility amplitudes in a0^2; full S_I/I^2 in Hz^-1
N=5.0e-05 mu=6439.6 number=13572.5 mob=3865.0 S_number=1.403e-13 S_acc=2.346e-13 S_don=7.054e-14
N=1.0e-04 mu=6986.2 number=6859.1 mob=1975.1 S_number=3.584e-14 S_acc=6.037e-14 S_don=1.780e-14
N=2.0e-04 mu=7378.6 number=3374.3 mob=836.0 S_number=8.673e-15 S_acc=1.374e-14 S_don=4.804e-15
N=4.0e-04 mu=7613.7 number=1655.6 mob=299.8 S_number=2.088e-15 S_acc=2.963e-15 S_don=1.373e-15
```
